# Diffuse diffraction from random misfit dislocations: Monte Carlo and its Gaussian limit: verification in Python

```python
# RESULT UNDER TEST: the diffuse X-ray profile of a film with random misfit
# dislocations, found by Monte Carlo averaging of exp(-i Q dU), equals the
# Poisson result exp(-rho*D), and for rho*d >> 1 tends to a depth mixture of
# Gaussians with variance rho*Q^2*V(depth).  Far wings, divided by two pi: K/(2 q^3) in truth,
# K/q^3 in the Gaussian mixture.
# SYMBOLS: d film thickness, rho dislocations per length, Q reflection vector
# (along the normal), bx, bz edge Burgers components, nu Poisson ratio,
# depth below surface, height above interface, lag = lateral separation,
# D = integral of 1-cos(Q du) over dislocation position. Lengths in nm.
import numpy as np
from math import factorial, pi
from scipy import constants
from scipy.integrate import quad, trapezoid
from scipy.interpolate import CubicSpline

rng = np.random.default_rng(12345)
a, d, rho = 0.549, 200.0, 0.05
c11, c12, c44 = 166.0, 64.0, 80.0        # GPa, rough silicon-like values
nu = c12 / (c11 + c12)
kappa = 3 - 4 * nu
bx, bz = a / (2 * np.sqrt(2)), a / 2
Q = 4 * 2 * pi / a
B_plus = -bx + 1j * bz                   # film expands: negative x jump


def displacement(x, depth, B):
    """u_x + i u_z of one dislocation at (0, depth d) under a free surface."""
    z = x - 1j * depth
    p, m = z + 1j * d, z - 1j * d
    A = B / (1j * pi * (kappa + 1))
    Ac = np.conj(A)
    logs = np.log(p) - np.log(m)
    dphi_image = -A / m + 2j * d * Ac / m**2
    phi = A * logs - Ac * p / m
    dphi = A / p + dphi_image
    psi = Ac * logs - 1j * d * A / p - z * dphi_image
    shift = (kappa + 1) * Ac             # rigid shift: zero at x -> +infinity
    return 0.5 * (kappa * phi - z * np.conj(dphi) - np.conj(psi) + shift)


def uz(x, depth, B=B_plus):
    return displacement(x, depth, B).imag


# ---- elastic field: equilibrium, free surface, Burgers jump ----
step = 0.3


def dx(f, x, y):
    return (f(x + step, y) - f(x - step, y)) / (2 * step)


def dy(f, x, y):
    return (f(x, y + step) - f(x, y - step)) / (2 * step)


def w(x, y):
    return displacement(x, -y, B_plus)


def divergence(x, y):
    return dx(w, x, y).real + dy(w, x, y).imag


for x, y in [(37.0, -90.0), (-110.0, -60.0), (60.0, -260.0)]:
    lap = (w(x + step, y) + w(x - step, y) + w(x, y + step)
           + w(x, y - step) - 4 * w(x, y)) / step**2
    grad = dx(divergence, x, y) + 1j * dy(divergence, x, y)
    assert abs(lap + grad / (1 - 2 * nu)) < 2e-3 * abs(lap)
for x in (-150.0, 20.0, 90.0):
    wx, wy = dx(w, x, 0.0), dy(w, x, 0.0)
    size = abs(wx) + abs(wy)
    assert abs((1 - nu) * wy.imag + nu * wx.real) < 1e-4 * size
    assert abs(wy.real + wx.imag) < 1e-4 * size
tiny = 1e-7
jump_left = w(-50.0, -d + tiny) - w(-50.0, -d - tiny)
jump_right = w(50.0, -d + tiny) - w(50.0, -d - tiny)
assert abs(jump_left - B_plus) < 1e-6 and abs(jump_right) < 1e-6
# far limits B and 0, approached by a purely horizontal 1/x tail
for x, limit in ((-1e5, B_plus), (1e5, 0.0)):
    slow_tail = 2 * d * B_plus.real / (pi * x)
    assert abs(w(x, -80.0) - limit - slow_tail) < 1e-5


# ---- Gaussian limit: integral V of the squared tilt, closed form ----
def kernels(depth, n):
    """Polynomials multiplying exp(-k*height) and exp(-k*(d+depth))."""
    kap, h = 3 - 4 * n, d - depth
    fx = ([-(kap - 1), -2 * h, 0.0],
          [kap - 1, 2 * depth - 2 * d * kap, -4 * depth * d])
    fz = ([-(kap + 1), -2 * h, 0.0],
          [-(kap + 1), -(2 * d * kap + 2 * depth), -4 * depth * d])
    return fx, fz


def tilt_integrals(depth, n=nu):
    h, s = d - depth, d + depth
    out = []
    for (near, image), b in zip(kernels(depth, n), (bx, bz)):
        total = 0.0
        for i in range(3):
            for j in range(3):
                r = i + j + 1
                total += factorial(i + j) * (
                    near[i] * near[j] / (2 * h)**r
                    + 2 * near[i] * image[j] / (2 * d)**r
                    + image[i] * image[j] / (2 * s)**r)
        out.append(b**2 * total / (64 * pi * (1 - n)**2))
    return np.array(out)


for depth in (0.0, 70.0, 150.0):
    def tilt_squared(x):
        return ((uz(x + 0.05, depth) - uz(x - 0.05, depth)) / 0.1)**2
    direct = quad(tilt_squared, -3000, 3000, points=[-200, -50, 0, 50, 200],
                  limit=400)[0]
    assert abs(direct / tilt_integrals(depth).sum() - 1) < 1e-3
V_surface = (bx**2 + 5 * bz**2) / (4 * pi * d)
assert abs(tilt_integrals(0.0).sum() / V_surface - 1) < 1e-10

# ---- Poisson road: D(lag, height) by quadrature ----
gx, gw = np.polynomial.legendre.leggauss(160)


def phase_loss(lag, height):
    h = np.atleast_1d(height)[:, None]
    low, high = -np.arcsinh(lag / (2 * h)), np.arcsinh(10 * d / h)
    v = low + (high - low) * (gx + 1) / 2
    x = lag / 2 + h * np.sinh(v)
    weight = h * np.cosh(v) * (high - low) / 2 * gw
    total = 0.0
    for side in (1, -1):
        du = uz(side * x + lag / 2, d - h) - uz(side * x - lag / 2, d - h)
        total = total + (2 * np.sin(Q * du / 2)**2 * weight).sum(axis=1)
    return total


sx, sw = np.polynomial.legendre.leggauss(64)
s_node = (sx + 1) / 2
heights = d * s_node**2
depth_weight = s_node * sw               # sums to one over the film
lag_grid = 120.0 * np.linspace(0, 1, 150)**2
D_table = np.array([phase_loss(lag, heights) for lag in lag_grid])
fine_lag = np.linspace(0, lag_grid[-1], 12001)


def mean_G(density):
    return CubicSpline(lag_grid, np.exp(-density * D_table) @ depth_weight)


def poisson_profile(q, density):
    g = mean_G(density)(fine_lag)
    return 2 * trapezoid(np.cos(np.outer(q, fine_lag)) * g, fine_lag, axis=1)


V_nodes = np.array([tilt_integrals(d - h).sum() for h in heights])


def gaussian_profile(q, density, V=V_nodes):
    var = density * Q**2 * V
    g = np.sqrt(2 * pi / var) * np.exp(-np.outer(q**2, 1 / (2 * var)))
    return g @ depth_weight


def fwhm(q, profile):
    i = int(np.argmax(profile < profile[0] / 2))
    assert i > 0
    part = (profile[i - 1] - profile[0] / 2) / (profile[i - 1] - profile[i])
    return 2 * (q[i - 1] + part * (q[i] - q[i - 1]))


# ---- Monte Carlo over explicit dislocation arrays ----
samples, half_window = 5000, 4 * d
lags = np.arange(57) * 0.75
cosines = np.empty((samples, lags.size))
sines = np.empty_like(cosines)
for i in range(samples):
    depth = d * (i + rng.random()) / samples
    n = rng.poisson(2 * half_window * rho)
    pos = rng.uniform(-half_window, half_window, n)[:, None]
    B = -bx + 1j * bz * rng.choice([-1.0, 1.0], n)[:, None]
    U = uz(lags - lags[-1] / 2 - pos, depth, B).sum(axis=0)
    cosines[i] = np.cos(Q * (U - U[0]))
    sines[i] = np.sin(Q * (U - U[0]))
G_mc = cosines.mean(axis=0)
G_err = cosines.std(axis=0) / np.sqrt(samples)
G_exact = mean_G(rho)(lags)
assert np.all(np.abs(G_mc - G_exact) < 5 * G_err + 1e-3)
sine_err = sines.std(axis=0) / np.sqrt(samples)
assert np.all(np.abs(sines.mean(axis=0)) < 5 * sine_err + 1e-12)
assert abs(G_exact[-1]) < 5e-3

sigma_s = Q * np.sqrt(rho * V_surface)
q = np.linspace(0, 4, 401) * sigma_s
transform = np.cos(np.outer(lags, q)) * 2 * 0.75
transform[[0, -1]] *= 0.5
single = cosines @ transform
I_mc = single.mean(axis=0)
I_err = single.std(axis=0) / np.sqrt(samples)
I_poisson = poisson_profile(q, rho)
I_gauss = gaussian_profile(q, rho)
assert np.all(np.abs(I_mc - I_poisson) < 5 * I_err + 0.02)
group = np.arange(samples) % 20
leave_out = np.array([fwhm(q, single[group != g].mean(axis=0))
                      for g in range(20)])
w_mc = fwhm(q, I_mc)
w_mc_err = np.sqrt(19 / 20 * np.sum((leave_out - leave_out.mean())**2))
w_poisson, w_gauss = fwhm(q, I_poisson), fwhm(q, I_gauss)
assert abs(w_mc - w_poisson) < 5 * w_mc_err

# ---- approach to the dense limit ----
sweep = []
for rho_d in (4, 10, 40, 200):
    density = rho_d / d
    qs = np.linspace(0, 4, 401) * Q * np.sqrt(density * V_surface)
    sweep.append((rho_d, fwhm(qs, poisson_profile(qs, density))
                  / fwhm(qs, gaussian_profile(qs, density))))
gaps = [abs(r - 1) for _, r in sweep]
assert gaps[0] > gaps[1] > gaps[2] > gaps[3] and gaps[3] < 0.02

# ---- far wings ----
J = (bx**2 * ((kappa - 1)**2 / 2 + kappa)
     + bz**2 * ((kappa + 1)**2 / 2 + kappa + 2)) / (64 * pi * (1 - nu)**2)
K = rho * Q**2 * J / d
short = 0.2                              # lag far below the film thickness
M1 = d * (phase_loss(short, heights) @ depth_weight)
M2 = d * (phase_loss(2 * short, heights) @ depth_weight)
log_ratio = (4 * M1 - M2) / (2 * np.log(2) * short**2 * Q**2 * J)
assert abs(log_ratio - 1) < 0.03         # lag^2 ln(lag) term of the true G
q_far = np.array([20 * sigma_s])
gauss_wing = (gaussian_profile(q_far, rho) * q_far**3 / (2 * pi * K))[0]
assert abs(gauss_wing - 1) < 0.03
q_wing = np.array([10 * sigma_s])
wing_true = poisson_profile(q_wing, rho)[0]
wing_gauss = gaussian_profile(q_wing, rho)[0]
assert 1 < wing_gauss / wing_true < 2.5

# ---- surviving coherent part at mid-depth ----
mid = d / 2
D_inf = 2 * quad(lambda x: 1 - np.cos(Q * uz(x, mid)), -4000, 4000,
                 points=[-300, -100, 0, 100, 300], limit=500)[0]
assert abs(phase_loss(30 * d, mid)[0] / D_inf - 1) < 0.01

# ---- neglected: correlations of signs and of positions (mid-depth) ----
Vx, Vz = tilt_integrals(mid)


def alternating_integrand(k):
    near, image = kernels(mid, nu)[1]
    f = (np.polyval(near[::-1], k) * np.exp(-k * (d - mid))
         + np.polyval(image[::-1], k) * np.exp(-k * (d + mid)))
    return f**2 * k**2 / (k**2 + 4 * rho**2)


Vz_alt = bz**2 * quad(alternating_integrand, 0, 40 / mid, limit=300)[0] \
    / (64 * pi * (1 - nu)**2)


def simulated_variance(pos, signs):
    B = -bx + 1j * bz * signs
    tilt = (uz(0.05 - pos, mid, B) - uz(-0.05 - pos, mid, B)) / 0.1
    return np.mean(tilt.sum(axis=1)**2)


trials = 6000
pos = -half_window + np.cumsum(rng.exponential(1 / rho, (trials, 130)), axis=1)
signs = rng.choice([-1.0, 1.0], (trials, 1)) * (-1.0)**np.arange(130)
alt_ratio_test = simulated_variance(pos, signs) / (rho * (Vx + Vz_alt))
assert abs(alt_ratio_test - 1) < 0.10    # sampling error about 2 percent
pos = (np.arange(-45, 45) + rng.random((trials, 1))) / rho
signs = rng.choice([-1.0, 1.0], pos.shape)
order_ratio_test = simulated_variance(pos, signs) / (rho * Vz)
assert abs(order_ratio_test - 1) < 0.10
alt_width = np.sqrt((Vx + Vz_alt) / (Vx + Vz))
order_width = np.sqrt(Vz / (Vx + Vz))

# ---- neglected: anisotropy, rough hint (no bound) from directional Poisson ratios ----
C = np.diag([c11 - c12] * 3 + [c44] * 3)
C[:3, :3] += c12
e = np.linalg.solve(C, np.array([0.5, 0.5, 0, 0, 0, 0.5]))  # pull on [110]
along, across = (e[0] + e[1] + e[5]) / 2, (e[0] + e[1] - e[5]) / 2
nu_set = sorted([-e[2] / along, -across / along])
aniso = []
for n in nu_set:
    V_n = np.array([tilt_integrals(d - h, n).sum() for h in heights])
    aniso.append(fwhm(q, gaussian_profile(q, rho, V_n)) / w_gauss)

# ---- neglected: multiple scattering, bound with all electrons in phase ----
r_e = constants.physical_constants['classical electron radius'][0] * 1e9
wavelength = 0.154
sin_theta = wavelength * Q / (4 * pi)
electrons = 8 * (0.75 * 14 + 0.25 * 32) / a**3
amplitude = r_e * wavelength * electrons * d / sin_theta
k_out, thin = 2 * pi * sin_theta / wavelength, 1e-4
k_in = np.sqrt(k_out**2 - 4 * pi * r_e * electrons)
r = (k_out - k_in) / (k_out + k_in)
turn = np.exp(2j * k_in * thin)
slab = abs(r * (1 - turn) / (1 - r**2 * turn))
assert abs(slab / (amplitude * thin / d) - 1) < 0.01
assert amplitude < 0.3

# ---- numbers for the text ----
print(f"lattice parameter a = {a:.3f} nm, thickness d = {d:.0f} nm")
print(f"density rho = {rho:.3f} 1/nm, rho*d = {rho*d:.1f}")
print(f"elastic inputs c11, c12, c44 = {c11:.0f}, {c12:.0f}, {c44:.0f} GPa")
print(f"Poisson ratio nu = {nu:.4f}, kappa = {kappa:.4f}")
print(f"bx = {bx:.4f} nm, bz = {bz:.4f} nm")
print(f"Q(004) = {Q:.3f} 1/nm, Q*bz/(2 pi) = {Q*bz/(2*pi):.3f}")
print(f"mean relaxation strain rho*bx = {100*rho*bx:.3f} percent")
print(f"Monte Carlo samples = {samples}, half window = {half_window:.0f} nm")
print(f"lag step = {lags[1]:.2f} nm, largest lag = {lags[-1]:.1f} nm")
print(f"surface: V = {V_surface:.4e} nm, sigma = {sigma_s:.4f} 1/nm")
print(f"mid-depth: V from bx = {Vx:.4e} nm, from bz = {Vz:.4e} nm")
print(f"mid-depth sigma = {Q*np.sqrt(rho*(Vx+Vz)):.4f} 1/nm")
print("lag (nm): G Monte Carlo, its error, G Poisson")
for i in (4, 8, 16, 24):
    print(f"  {lags[i]:5.1f}: {G_mc[i]:.4f} {G_err[i]:.4f} {G_exact[i]:.4f}")
print("q (1/nm): I Monte Carlo, error, Poisson, Gaussian limit (nm)")
for i in (0, 50, 100, 150, 200, 300):
    print(f"  {q[i]:.4f}: {I_mc[i]:.3f} {I_err[i]:.3f} "
          f"{I_poisson[i]:.3f} {I_gauss[i]:.3f}")
print(f"FWHM Monte Carlo = {w_mc:.4f} +- {w_mc_err:.4f} 1/nm")
print(f"FWHM Poisson = {w_poisson:.4f} 1/nm")
print(f"FWHM Gaussian limit = {w_gauss:.4f} 1/nm")
print(f"FWHM/Q as an angle, Poisson = {np.degrees(w_poisson/Q):.4f} degree")
print(f"FWHM/Q as an angle, Gaussian limit = {np.degrees(w_gauss/Q):.4f} degree")
b_total = a / np.sqrt(2)
print("Gaussian-limit FWHM / (Q b sqrt(rho/d)) = "
      f"{w_gauss/(Q*b_total*np.sqrt(rho/d)):.4f}, b = {b_total:.4f} nm")
for rho_d, ratio in sweep:
    print(f"rho*d = {rho_d:3d}: FWHM Poisson / Gaussian limit = {ratio:.4f}")
print(f"J = {J:.4e} nm^2, K = {K:.4e} 1/nm^2")
print(f"log-term test of true wing, ratio to law = {log_ratio:.4f}")
print(f"Gaussian wing / (two pi) at 20 sigma, ratio to K/q^3 = {gauss_wing:.4f}")
print(f"at q = {q_wing[0]:.3f} 1/nm: Poisson {wing_true:.3e} nm, "
      f"Gaussian {wing_gauss:.3e} nm")
print(f"their ratio Gaussian / Poisson = {wing_gauss/wing_true:.3f}")
print(f"mid-depth D_inf = {D_inf:.1f} nm, coherent part = "
      f"{np.exp(-rho*D_inf):.2e}")
print(f"alternating signs: mid-depth width factor = {alt_width:.3f}")
print(f"regular positions: mid-depth width factor = {order_width:.3f}")
print(f"simulated / predicted variance: alternating {alt_ratio_test:.3f}, "
      f"regular {order_ratio_test:.3f}")
print(f"directional Poisson ratios = {nu_set[0]:.3f}, {nu_set[1]:.3f}")
print(f"FWHM factors for these = {aniso[0]:.4f}, {aniso[1]:.4f}")
print(f"wavelength = {wavelength:.3f} nm, reflected amplitude bound = "
      f"{amplitude:.3f}")
print(f"reflectivity bound = {100*amplitude**2:.2f} percent")
print(f"dropped q.U phase, relative size FWHM/Q = {100*w_poisson/Q:.3f} percent")
print("no test failed")
```

Output:

```
lattice parameter a = 0.549 nm, thickness d = 200 nm
density rho = 0.050 1/nm, rho*d = 10.0
elastic inputs c11, c12, c44 = 166, 64, 80 GPa
Poisson ratio nu = 0.2783, kappa = 1.8870
bx = 0.1941 nm, bz = 0.2745 nm
Q(004) = 45.779 1/nm, Q*bz/(2 pi) = 2.000
mean relaxation strain rho*bx = 0.971 percent
Monte Carlo samples = 5000, half window = 800 nm
lag step = 0.75 nm, largest lag = 42.0 nm
surface: V = 1.6490e-04 nm, sigma = 0.1314 1/nm
mid-depth: V from bx = 1.7220e-05 nm, from bz = 1.7894e-04 nm
mid-depth sigma = 0.1434 1/nm
lag (nm): G Monte Carlo, its error, G Poisson
    3.0: 0.8838 0.0029 0.8853
    6.0: 0.6445 0.0063 0.6472
   12.0: 0.2270 0.0095 0.2178
   18.0: 0.0563 0.0100 0.0464
q (1/nm): I Monte Carlo, error, Poisson, Gaussian limit (nm)
  0.0000: 17.094 0.461 17.079 16.201
  0.0657: 15.202 0.226 15.155 14.667
  0.1314: 11.019 0.238 10.898 10.923
  0.1972: 6.317 0.215 6.560 6.778
  0.2629: 3.112 0.174 3.397 3.598
  0.3943: 0.848 0.093 0.718 0.796
FWHM Monte Carlo = 0.3308 +- 0.0113 1/nm
FWHM Poisson = 0.3314 1/nm
FWHM Gaussian limit = 0.3505 1/nm
FWHM/Q as an angle, Poisson = 0.4148 degree
FWHM/Q as an angle, Gaussian limit = 0.4387 degree
Gaussian-limit FWHM / (Q b sqrt(rho/d)) = 1.2473, b = 0.3882 nm
rho*d =   4: FWHM Poisson / Gaussian limit = 0.8599
rho*d =  10: FWHM Poisson / Gaussian limit = 0.9457
rho*d =  40: FWHM Poisson / Gaussian limit = 0.9896
rho*d = 200: FWHM Poisson / Gaussian limit = 0.9988
J = 6.6148e-03 nm^2, K = 3.4657e-03 1/nm^2
log-term test of true wing, ratio to law = 1.0061
Gaussian wing / (two pi) at 20 sigma, ratio to K/q^3 = 1.0103
at q = 1.314 1/nm: Poisson 6.191e-03 nm, Gaussian 1.000e-02 nm
their ratio Gaussian / Poisson = 1.615
mid-depth D_inf = 1022.0 nm, coherent part = 6.42e-23
alternating signs: mid-depth width factor = 0.306
regular positions: mid-depth width factor = 0.955
simulated / predicted variance: alternating 1.018, regular 1.003
directional Poisson ratios = 0.061, 0.362
FWHM factors for these = 0.9687, 1.0181
wavelength = 0.154 nm, reflected amplitude bound = 0.138
reflectivity bound = 1.91 percent
dropped q.U phase, relative size FWHM/Q = 0.724 percent
no test failed
```
